# Column sampling of coverage and thickness during island growth in deposition

A simulation of nucleation delay in atomic layer deposition soon forces a decision about computing time: should the next thousand sampling points go on the surface already generated, or should each have new nuclei? The answer decides whether a quoted uncertainty in coverage or thickness describes the deposition model or merely one small patch of it.

The naive scheme scatters a Poisson-distributed number of nuclei over one patch, grows them into hemispheres, drops \(M\) vertical columns at random places, and divides the scatter of the column heights by \(\sqrt M\). For the example below, a square patch of side 40 nm with 400 columns, this rule suggests a thickness error of about 0.10 nm. Over many regenerated patches, the actual root-mean-square error relative to the ensemble mean is 0.39 nm. To find the cause, and the cure, we need the statistics of one column and then of two.

## What a column measures

Let the substrate be flat, with point nuclei forming a Poisson pattern of mean density \(N\): the number in any area \(S\) has a Poisson distribution of mean \(NS\), and disjoint areas are independent. All nuclei are present at cycle zero. No others appear later, and they neither repel one another nor move. After \(n\) cycles each has become a hemisphere of radius

\[
R=gn,
\]

where \(g\) is the steady growth per cycle. Growth occurs on existing film, not on bare substrate, and height is treated as continuous.

Overlapping hemispheres remain consistent with conformal growth. Suppose the film surface advances by a small distance \(\delta<R\); a larger advance is a succession of such steps. Any point within \(\delta\) of the old film lies within \(R+\delta\) of some nucleus, by the triangle inequality. Conversely, take a point above the substrate between \(R\) and \(R+\delta\) from a nucleus. Moving it a distance \(\delta\) straight toward that nucleus brings it into the old film, still above the substrate. The new film is therefore the union of hemispheres of radius \(R+\delta\).

For a column at a random substrate point, let \(s\) be the distance to the nearest nucleus. A nucleus at distance \(d<R\) fills the column from the substrate to height \(\sqrt{R^2-d^2}\), so the nearest one determines the top:

\[
h=\begin{cases}\sqrt{R^2-s^2}, & s<R,\\ 0,&s\ge R.\end{cases}
\]

Let \(c=1\) for a covered column and \(c=0\) for a bare one. The mean of \(c\) is the coverage \(\theta\). Since there are no gaps below the top, the mean of \(h\) is the film volume per substrate area, the mean thickness \(H\). Bare columns must be included in this average; leaving them out would give the mean island height \(H/\theta\).

## The one-column distribution

The nearest nucleus is farther than \(a\) when a disc of area \(\pi a^2\) is empty. The Poisson probability of zero nuclei gives

\[
P(s>a)=e^{-\pi Na^2},\qquad \theta=1-e^{-\pi NR^2}.
\]

For \(0\le z<R\), the height exceeds \(z\) when \(s<\sqrt{R^2-z^2}\). Thus

\[
P(h>z)=1-e^{-\pi N(R^2-z^2)}.
\]

A non-negative height equals the integral over \(z\) of the indicator that \(h>z\), so its mean is the integral of this probability. With \(\kappa=\sqrt{\pi N}\) and \(x=\kappa R\),

\[
\begin{aligned}
H&=\int_0^R\left[1-e^{-\kappa^2(R^2-z^2)}\right]dz\\
&=R-e^{-x^2}\int_0^R e^{\kappa^2z^2}\,dz
=R-\frac{D(x)}{\kappa},
\end{aligned}
\]

where the last step sets \(t=\kappa z\) and uses the Dawson function

\[
D(x)=e^{-x^2}\int_0^x e^{t^2}\,dt.
\]

Likewise \(h^2=\int_0^h2z\,dz\), which gives

\[
\begin{aligned}
E[h^2]&=\int_0^R2zP(h>z)\,dz\\
&=R^2-e^{-x^2}\,\frac{e^{x^2}-1}{\kappa^2}
=R^2-\frac{\theta}{\pi N}.
\end{aligned}
\]

Because \(c^2=c\), the two single-column variances are

\[
\sigma_c^2=\theta(1-\theta),\qquad
\sigma_h^2=R^2-\frac{\theta}{\pi N}-H^2.
\]

Take the round model parameters \(N=0.01\ \mathrm{nm^{-2}}\) and \(g=0.1\) nm per cycle. At 50 cycles \(R=5\) nm and \(\pi NR^2=0.785\), so \(\theta=0.544\). The closed form gives \(H=1.952\) nm, and

\[
\sigma_h^2=25-\frac{0.54406}{0.031416}-(1.9520)^2
\simeq3.87\ \mathrm{nm^2},
\]

so \(\sigma_h=1.97\) nm. The spread of one column is as large as the mean, because nearly half the columns are bare.

## Why extra columns stop helping

If the number of nuclei on a shared patch is Poisson distributed, each column has the correct mean, so the average is unbiased. The trouble lies in its variance. Two nearby columns can be covered by the same nucleus, and a patch that happens to receive few nuclei lowers all its columns together.

Let the patch be a periodic square of side \(L\), with a Poisson number of nuclei of mean \(NL^2\). Place \(M\) columns independently and uniformly on it. If \(F\) is the covariance of two such columns, averaged over their positions, then the \(M\) variances and \(M(M-1)\) ordered pairs give

\[
\begin{aligned}
\operatorname{Var}(\text{average})
&=\frac{M\sigma^2+M(M-1)F}{M^2}\\
&=\frac{\sigma^2}{M}+\left(1-\frac1M\right)F
=F+\frac{\sigma^2-F}{M}.
\end{aligned}
\]

Here \(\sigma^2\) and \(F\) both refer to coverage or both to thickness. As \(M\to\infty\) the variance tends to \(F\), the variance of the true patch average from one patch to another.

The last form also explains the misleading error bar. The expected unbiased sample variance of columns on one patch is their variance minus their mean pair covariance, \(\sigma^2-F\). Dividing it by \(M\) describes the uncertainty about that patch's own average. This is the right quantity if the patch itself is the object of study. It omits \(F\) if the aim is the ensemble mean.

To calculate \(F\), let \(C(r)\) be the covariance of two columns a distance \(r\) apart. Their discs of radius \(R\) share no area for \(r\ge2R\), and then \(C=0\). If \(L\ge4R\), the circle \(r<2R\) fits in the periodic cell and no second periodic image contributes an overlap. Averaging over the relative position gives

\[
F=\frac1{L^2}\int_0^{2R}C(r)\,2\pi r\,dr.
\]

For coverage, the covariance of two indicators equals that of their complements. Both columns are bare when the union of their discs is empty. The union has area \(2\pi R^2-A(R,R,r)\), where \(A(a,b,r)\) is the common area of discs of radii \(a,b\) with centres \(r\) apart. Therefore

\[
\begin{aligned}
C_c(r)&=e^{-N[2\pi R^2-A(R,R,r)]}-e^{-2\pi NR^2}\\
&=e^{-2\pi NR^2}\left[e^{NA(R,R,r)}-1\right].
\end{aligned}
\]

For thickness, write each height as an integral of the indicator \(h>z\). The event \(h_1\le z_1\) means that the disc of radius \(a=\sqrt{R^2-z_1^2}\) around column 1 is empty. For column 2 the radius is \(b=\sqrt{R^2-z_2^2}\). The same argument, applied at each pair of levels, yields

\[
C_h(r)=\int_0^R\!\!\int_0^R
e^{-\pi N(a^2+b^2)}
\left[e^{NA(a,b,r)}-1\right]dz_1dz_2.
\]

When the disc boundaries cross, \(|a-b|<r<a+b\), the overlap is two circular sectors minus the kite formed by the centres and the crossing points:

\[
\begin{aligned}
A={}&a^2\arccos\frac{r^2+a^2-b^2}{2ra}
+b^2\arccos\frac{r^2+b^2-a^2}{2rb}\\
&-\tfrac12\sqrt{(a+b-r)(r+a-b)(r-a+b)(r+a+b)}.
\end{aligned}
\]

The arccosines come from the cosine rule. The subtracted term, including its factor \(\tfrac12\), is the kite area: twice the area that Heron's formula gives for a triangle of sides \(a\), \(b\) and \(r\). For \(r\ge a+b\) the overlap is zero; for \(r\le|a-b|\) it is the area of the smaller disc.

Both covariances are non-negative, since \(A\ge0\). It is useful to define a correlation area

\[
A_{\rm corr}=\frac{1}{\sigma^2}\int_0^{2R}C(r)\,2\pi r\,dr,
\qquad F=\frac{\sigma^2A_{\rm corr}}{L^2}.
\]

A patch is then worth at most \(\sigma^2/F=L^2/A_{\rm corr}\) independent columns, a limit approached as \(M\to\infty\).

At 50 cycles \(A_{\rm corr}\) is 62.6 nm² for coverage and 59.5 nm² for thickness. The 40 nm patch has area 1600 nm², hence limits of 25.5 and 26.9 effective columns. For thickness the floor is \(\sqrt F=0.379\) nm. With 400 columns,

\[
\sqrt{\frac{3.872}{400}+\left(1-\frac1{400}\right)(0.3793)^2}
\simeq0.391\ \mathrm{nm}.
\]

The observed value over 4000 regenerated patches is 0.393 nm. Going from 100 to 400 columns reduces the observed error only from 0.433 to 0.393 nm, whereas independent columns would have halved it. On the 20 nm patch the floor is 0.759 nm, twice as high, because \(\sqrt F\) is proportional to \(1/L\) at fixed \(R\). The comparison was made for both quantities, both patch sizes and three column counts, using explicit nuclear positions. These floors assume a Poisson number of nuclei per patch, and most of \(F\) comes from the fluctuation of that number. If the count is instead fixed at \(NL^2=16\) on the 40 nm patch, the thickness floor falls to about 0.13 nm and the error with 400 columns to about 0.17 nm, still above the naive 0.10 nm. The average is then biased upward, by about 0.03 nm in thickness and 0.01 in coverage.

## Giving every column its own nuclei

The direct repair is to use a new nuclear pattern for every column. This does not require a whole new patch. If \(R_{\max}\) is the largest radius of interest, nuclei farther away can never affect the column. The procedure is:

1. Draw \(K\) from a Poisson distribution of mean \(\pi NR_{\max}^2\).
2. Draw \(K\) squared distances uniformly between zero and \(R_{\max}^2\).
3. Keep the smallest, \(q=s^2\). If \(K=0\), mark the column as bare up to \(R_{\max}\).
4. At each cycle with \(R=gn\le R_{\max}\), set \(c=1\) and \(h=\sqrt{R^2-q}\) if \(q<R^2\); otherwise set both to zero.
5. Average \(c\) and \(h\) over \(M\) independently generated columns.

Step 2 uses squared distances because a nucleus uniform in the disc lies within distance \(d\) with probability \(\pi d^2/(\pi R_{\max}^2)\). This is linear in \(d^2\), not in \(d\). Drawing \(d\) uniformly would crowd nuclei toward the column. This would bias the thickness upward, and also the coverage at every \(R<R_{\max}\).

For growth to 150 cycles, \(R_{\max}=15\) nm and the mean number of distances per column is \(\pi(0.01)(15)^2\simeq7.1\). The present model allows a still shorter route: \(P(s^2>q)=e^{-\pi Nq}\), so \(q\) can be drawn directly from an exponential distribution of mean \(1/(\pi N)\). Explicit nuclei are worth keeping if the model is to be extended. With different onset times, for example, the radii differ and the nearest nucleus need not give the highest surface. One must then take the largest height over all nuclei.

## How many columns are needed

For independent columns every covariance between different columns vanishes, leaving

\[
\operatorname{SE}(\theta)=\frac{\sigma_c}{\sqrt M},\qquad
\operatorname{SE}(H)=\frac{\sigma_h}{\sqrt M}.
\]

In practice the sample standard deviations replace \(\sigma_c\) and \(\sigma_h\). A relative standard error \(\varepsilon\) in thickness requires

\[
M=\left(\frac{\sigma_h}{\varepsilon H}\right)^2.
\]

At 50 cycles and \(\varepsilon=0.01\), this is \([1.9677/(0.01\times1.9520)]^2\), or about 10,200 columns. In 500 repeated runs at each size, the root-mean-square thickness error fell from 0.198 nm with 100 columns to 0.0250 nm with 6400. The ratio is 7.9, against the expected \(\sqrt{64}=8\). The fitted logarithmic slopes were \(-0.501\) for coverage and \(-0.500\) for thickness.

The cost depends on the stage of growth. For \(x\ll1\), expanding the exponential in \(D\) gives \(D=x-2x^3/3+\cdots\), so

\[
H\simeq\frac{2\kappa^2R^3}{3}=N\,\frac{2\pi R^3}{3},
\]

the density times the volume of an isolated hemisphere. Also \(\theta\simeq\pi NR^2-(\pi NR^2)^2/2\), which makes \(E[h^2]\simeq\pi NR^4/2\). Since \(H^2\) is of higher order in \(N\),

\[
\left(\frac{\sigma_h}{H}\right)^2
\simeq\frac{\pi NR^4/2}{4\pi^2N^2R^6/9}
=\frac{9}{8\pi NR^2}\simeq\frac{9}{8\theta}.
\]

Early thickness therefore needs about \(9/(8\theta\varepsilon^2)\) columns. Most columns are bare and carry no information about island height. The corresponding result for coverage is \(1/(\theta\varepsilon^2)\), slightly smaller.

A single set of 40,000 columns supplies the whole growth curve. At 50 cycles it gives \(\theta=0.548\pm0.002\) and \(H=1.967\pm0.010\) nm, against closed-form values of 0.544 and 1.952 nm. Both estimates are high, by about 1.8 and 1.5 standard errors. These are not two independent discrepancies. Since \(ch=h\),

\[
\operatorname{Cov}(c,h)=E[ch]-\theta H=H(1-\theta),
\]

and the correlation coefficient is \(H(1-\theta)/(\sigma_c\sigma_h)\simeq0.91\). A sample with too many covered columns usually has too much thickness as well. Errors at different cycles are also correlated, because they reuse the same \(q\). Any fit to the curve must allow for this, for instance by resampling whole columns and repeating the fit.

## Reading the nucleation delay

The thickness curve can now be used to define a delay, but the definition matters. Differentiating the Dawson function by the product rule gives \(D'=1-2xD\). Hence

\[
\frac{dH}{dR}=1-D'(x)=2xD(x).
\]

This ratio is also the exposed film area per substrate area, because a conformal advance \(dR\) adds a volume equal to film area times \(dR\). It starts at zero when there is almost no film. It later exceeds one because the domes have more area than the substrate below them, and it returns to one as the surface flattens.

At the maximum, the derivative of \(xD\) vanishes:

\[
D+x(1-2xD)=0
\quad\Longrightarrow\quad
D=\frac{x}{2x^2-1}.
\]

The numerical solution is \(x=1.502\), where \(dH/dR=1.285\). In the example this occurs near cycle 85, with \(R=8.474\) nm, \(H=6.061\) nm and a growth of 0.128 nm per cycle. The tangent there reaches zero thickness at

\[
R_0=R-\frac{H}{dH/dR}
=8.474-\frac{6.061}{1.2847}\simeq3.76\ \mathrm{nm},
\]

an apparent delay of \(R_0/g\simeq37.6\) cycles. Film is nevertheless present throughout this interval: at 20 cycles the coverage is already 0.118. Since \(x\) at the steepest point is a fixed number, \(R_0\) scales as \(1/\kappa\), and

\[
n_0\simeq\frac{0.666}{g\sqrt{\pi N}}.
\]

Four times the nucleus density halves this delay.

A tangent taken later gives another answer. Inserting a series in inverse powers of \(x\) into \(D'=1-2xD\) gives \(D=1/(2x)+1/(4x^3)+\cdots\). The thickness lag behind a film that grew uniformly from the first cycle is then

\[
R-H=\frac{D(x)}{\kappa}\simeq\frac{1}{2\kappa x}
=\frac1{2\pi NR}.
\]

The slope is \(1+1/(2x^2)+\cdots\), so the tangent intercept becomes

\[
R_0\simeq\frac1\kappa\left[x-\left(x-\frac1{2x}\right)
\left(1-\frac1{2x^2}\right)\right]
\simeq\frac1{\kappa x}=\frac1{\pi NR}.
\]

Both tend to zero. At 600 cycles the calculated lag is 0.266 nm, and the leading late-time formula gives 0.265 nm. In this model the delay is a feature of the chosen fitting range, not a permanent loss of cycles. Sparse nuclei can therefore produce a large apparent offset in data that cover only a limited range of cycles. Before the steepest point the tangent offset still grows, from about 13 cycles at cycle 20 to 30 at cycle 50, and it reaches its maximum of 37.6 near cycle 85. Only beyond that point does it fall, to about 24 cycles at cycle 150 and 5.3 at cycle 600. An offset that does not shrink as the fit is moved to cycles well past the steepest growth would call for something absent here, such as an initial period without growth.

## Where the scheme needs changing

For independent columns with a finite variance, the standard error is \(\sigma/\sqrt M\), whether or not the Poisson formulas for \(\theta\) and \(H\) apply. If nuclei repel or cluster, the sampler must draw local patterns from that process, and the closed forms above no longer apply. A different contact angle changes the height function and may create overhangs, in which case the top height is no longer the film volume in the column.

In some models, such as those with long-range surface diffusion, a column may depend on nuclei far outside a small local disc. Whole patches can then be simulated instead. With \(B\) independent patches and \(M\) columns on each, the variance of the overall average is

\[
\frac1B\left[F+\frac{\sigma^2-F}{M}\right].
\]

The error bar should come from the scatter of the \(B\) patch averages, which contains both terms. Once \((\sigma^2-F)/M\) is small compared with \(F\), further computing time belongs in new or larger patches. The numerical output below gives the remaining comparisons.

## Computed results

```
Nucleus density = 0.010 nm^-2; growth per cycle = 0.10 nm
Length 1/kappa = 5.642 nm
Independent columns for growth curve = 40000
Below: exact; sampled +/- standard error from the sample
20 cycles, R = 2.0 nm:
  coverage 0.11809; 0.11753 +/- 0.00161
  thickness 0.1594 nm; 0.1579 +/- 0.0023 nm
50 cycles, R = 5.0 nm:
  coverage 0.54406; 0.54843 +/- 0.00249
  thickness 1.9520 nm; 1.9669 +/- 0.0098 nm
85 cycles, R = 8.5 nm:
  coverage 0.89667; 0.89717 +/- 0.00152
  thickness 6.0944 nm; 6.1088 +/- 0.0128 nm
150 cycles, R = 15.0 nm:
  coverage 0.99915; 0.99903 +/- 0.00016
  thickness 13.8361 nm; 13.8421 +/- 0.0067 nm
At 50 cycles: sigma_c = 0.4981; sigma_h = 1.9677 nm
Columns for 1% standard error in thickness = 10162
RMS errors from 500 runs; predicted value in brackets
  M=100: coverage 0.04939 [0.04981]; thickness 0.19836 [0.19677] nm
  M=400: coverage 0.02567 [0.02490]; thickness 0.09921 [0.09838] nm
  M=1600: coverage 0.01201 [0.01245]; thickness 0.04884 [0.04919] nm
  M=6400: coverage 0.00629 [0.00623]; thickness 0.02496 [0.02460] nm
Log-log slopes: coverage -0.501; thickness -0.500
Correlation areas: coverage 62.64 nm^2; thickness 59.46 nm^2
Shared surfaces: 4000 repeats; RMS error [floor formula]
  L=20 nm, M=10: coverage 0.2432 [0.2445]; thickness 0.9565 [0.9514] nm
  L=20 nm, M=100: coverage 0.2027 [0.2023]; thickness 0.7830 [0.7801] nm
  L=20 nm, M=400: coverage 0.1987 [0.1984]; thickness 0.7650 [0.7641] nm
  L=20 nm: floors 0.1971, 0.7587 nm; max effective columns 6.4, 6.7
  L=40 nm, M=10: coverage 0.1869 [0.1832]; thickness 0.7352 [0.7188] nm
  L=40 nm, M=100: coverage 0.1112 [0.1100]; thickness 0.4325 [0.4256] nm
  L=40 nm, M=400: coverage 0.1016 [0.1015]; thickness 0.3929 [0.3914] nm
  L=40 nm: floors 0.0985, 0.3793 nm; max effective columns 25.5, 26.9
Independent-column errors at M=400: 0.0249; 0.0984 nm
Steepest growth: x = 1.5020, R = 8.474 nm, cycle 84.7
Peak growth = 1.2847 g = 0.1285 nm per cycle
Thickness at steepest point = 6.061 nm
Apparent delay = 37.6 cycles (R0 = 3.756 nm)
Lag at 600 cycles = 0.2664 nm; late-time formula 0.2653 nm
```
